\section*{Saturation Time of a Surface with a Few Slow Adsorption Sites}

\section{Problem}

In atomic layer deposition a surface is exposed to a vapour until nearly all its adsorption sites are filled. Suppose that one tenth of the sites adsorb 100 times more slowly than the rest.

\begin{enumerate}
\item By what factor does this lengthen the time needed to reach 99 percent coverage, compared with a surface on which every site is fast?
\item How does the factor depend on the target coverage, and when do the slow sites cease to matter much?
\item What are the two times for a vapour pulse at 0.1 Torr and 473 K, and which neglected effects would change their ratio?
\end{enumerate}

A site is a place that holds one molecule when the surface is saturated. Coverage $\theta$ is the filled fraction of all such sites, fast and slow together, and starts at zero. Adsorption is irreversible, each site fills independently of its neighbours, and molecules do not hop between sites. The pressure is switched on at $t=0$ and then stays constant. Pressure and temperature are the same for the two surfaces.

Let $k$ be the rate constant of a fast site, that is, the probability per unit time that it fills while empty. A slow site has the rate constant $k/r$. The slow fraction is $f$, and the empty fraction allowed at the target is $\varepsilon$. Here
\[
 f=0.1,\qquad r=100,\qquad \varepsilon=1-0.99=0.01 .
\]

\section{First estimate by scaling}

A fast site fills in a time of order $1/k$, a slow site in a time of order $r/k$. The target allows 1 percent of all sites to be empty, but 10 percent are slow. Most of the slow sites must therefore be filled, and their time scale governs the end of the process. The estimated slowdown is
\begin{equation}
 \frac{t_{\rm mixed}}{t_{\rm uniform}}\sim\frac{r/k}{1/k}=r=100 .
 \label{eq:scaling}
\end{equation}
This gives an order of magnitude. It does not count how many time constants each surface needs.

Averaging the rate constants over the sites would give a very different answer. The mean is $(0.9+0.1/100)k=0.901k$, which suggests a slowdown of $1/0.901=1.11$. That mean is the correct filling rate at the first instant, when all sites are empty. Later the fast sites are mostly full and no longer contribute, so the average over the sites still empty falls towards $k/100$. The populations, not the rates, have to be added.

\section{Exact solution}

\subsection{Filling of each class}

Let $\theta_i$ be the filled fraction within one class of sites and $k_i$ its rate constant. Only empty sites can adsorb, so
\begin{equation}
 \frac{d\theta_i}{dt}=k_i(1-\theta_i),\qquad \theta_i(0)=0 .
\end{equation}
The empty fraction $e_i=1-\theta_i$ obeys $de_i/dt=-k_i e_i$ with $e_i(0)=1$. Dividing by $e_i$ and integrating from 0 to $t$ gives $\ln e_i=-k_i t$, hence
\begin{equation}
 1-\theta_i=e^{-k_i t}.
\end{equation}

With the dimensionless time $u=kt$, the exponent is $u$ for fast sites and $u/r$ for slow ones. Weighting each class by its share of the sites gives the empty fraction of the whole surface:
\begin{equation}
 1-\theta=(1-f)e^{-u}+f e^{-u/r}.
 \label{eq:empty}
\end{equation}

\subsection{The two target times}

On the uniform surface $f=0$, and the target condition is $e^{-u}=\varepsilon$. Therefore
\begin{equation}
 u_{\rm uniform}=\ln\frac1\varepsilon=\ln100=2\ln10=4.605 .
\end{equation}

On the mixed surface the condition is
\begin{equation}
 (1-f)e^{-u}+f e^{-u/r}=\varepsilon .
 \label{eq:target}
\end{equation}
The left side falls steadily from 1 to 0 as $u$ grows, so there is one solution. Neglect the fast-site term for the moment. Then $e^{-u/r}=\varepsilon/f$; taking the logarithm and multiplying by $-r$ gives
\begin{equation}
 u_0=r\ln\frac f\varepsilon=100\ln10=230.26 .
 \label{eq:slow}
\end{equation}
This requires $f>\varepsilon$, since otherwise the time would not be positive. In words, the slow sites must be emptied of vacancies until one tenth of them remain vacant, because one tenth of 10 percent is the permitted 1 percent.

\subsection{The neglected term}

At $u_0$ the fast-site term is
\[
 (1-f)e^{-u_0}=0.9\,e^{-100\ln10}=0.9\times10^{-100}.
\]
To find its effect, write the solution of (\ref{eq:target}) as $u_0+\delta$. To first order in the small shift $\delta$, the slow term is
\[
 f e^{-(u_0+\delta)/r}=\varepsilon e^{-\delta/r}
 \simeq\varepsilon-\frac{\varepsilon\delta}{r}.
\]
The fast term is already tiny and can be taken at $u_0$. Their sum must equal $\varepsilon$, so
\begin{equation}
 \delta\simeq\frac{r(1-f)e^{-u_0}}{\varepsilon}
 =\frac{100\times0.9\times10^{-100}}{0.01}
 =9\times10^{-97}.
\end{equation}
The shift is positive, since the few empty fast sites must be compensated by slightly fuller slow ones. Relative to $u_0$ it is about $4\times10^{-99}$. Apart from this correction,
\begin{equation}
 \boxed{\frac{t_{\rm mixed}}{t_{\rm uniform}}
 =\frac{r\ln(f/\varepsilon)}{\ln(1/\varepsilon)}
 =\frac{100\ln10}{2\ln10}=50 .}
 \label{eq:ratio}
\end{equation}

The same factor appears when sites are filled at random, without using the exponential law. In a simulation, molecules struck 100\,000 sites at random and were accepted with probability 1 on fast sites and 0.01 on slow ones. The ratio of the numbers of impacts needed was 50.85. The expected sampling error is about 1.5 percent of the ratio, so this agrees with 50.

\subsection{A pressure that varies}

If $k$ is proportional to pressure and the pressure changes with time, the rate equation gives $\ln e_i=-\int k_i\,dt$. Equation (\ref{eq:empty}) remains valid with $u=\int k\,dt$. The solution then fixes the ratio of the exposures $\int P\,dt$ at 50. The ratio of times is also 50 when the pressure is constant, but need not be otherwise.

\section{Comparison of estimate and solution}

Since $\ln(f/\varepsilon)=\ln(1/\varepsilon)-\ln(1/f)$, the result (\ref{eq:ratio}) can be written as
\begin{equation}
 \frac{t_{\rm mixed}}{t_{\rm uniform}}
 =r\left[1-\frac{\ln(1/f)}{\ln(1/\varepsilon)}\right].
 \label{eq:compare}
\end{equation}
The scaling estimate is the factor $r$. The bracket counts decades. The uniform surface must reduce its empty sites by two decades, from 100 percent to 1 percent. The slow sites begin at 10 percent of the surface and need one decade. Hence the estimate of 100 is too large by a factor of two.

For a stricter target, with $f$ and $r$ fixed, the head start of one decade matters less. At 99.9 percent coverage the slow sites need two decades and the uniform surface three, so the slowdown is $100\times2/3=66.7$. As $\varepsilon\to0$ the ratio tends to $r$, but only logarithmically: for $\varepsilon=10^{-n}$ it is $100(1-1/n)$, and reaching 90 would take $n=10$. At 95 percent coverage the ratio is
\[
 \frac{100\ln(0.1/0.05)}{\ln(1/0.05)}
 =\frac{100\ln2}{\ln20}=23.1 .
\]

At 90 percent coverage $f=\varepsilon$, and (\ref{eq:ratio}) gives zero. This is a failure of the approximation, because the fast-site term can no longer be dropped. The full condition is
\[
 0.9e^{-u}=0.1\left(1-e^{-u/100}\right).
\]
Its solution is $u=5.18$: both sides are then about $0.00505$. The uniform surface needs $\ln10=2.303$, so the true slowdown is $2.25$. The fast sites have to be nearly full, while only a few slow ones have filled. The condition $f>\varepsilon$ is thus not sufficient for (\ref{eq:ratio}); the fast-site term must also be small against $\varepsilon$. For $r=100$ the formula gives 2.18 instead of 2.77 at 90.5 percent and is accurate at 91 percent (4.38 against 4.39). At 99 percent it fails for small $r$: $r=2$ gives 1.00 instead of 1.20.

The slow sites also lose most of their influence if they are rarer than the permitted vacancies. With $f=0.005$ and a 99 percent target, all slow sites could stay empty and the target could still be met by the fast ones. The full equation gives a slowdown of 1.14. A large factor thus arises when the target forces a substantial share of the slow sites to fill.

\section{A vapour pulse in numbers}

\subsection{Times and exposures}

Take trimethylaluminium vapour, treated as single molecules of molar mass 72.087 g/mol, above a flat hydroxylated alumina surface. The following inputs are rough typical values: pressure $P=0.1$ Torr, temperature $T=473$ K, site density $N=4$ nm$^{-2}$, and initial sticking probability $s=10^{-3}$ on fast sites. The sticking probability on slow sites is then $10^{-5}$.

For a gas in thermal equilibrium, with molecular mass $m$, the number of molecules striking unit area per unit time is
\begin{equation}
 J=\frac{P}{\sqrt{2\pi m k_{\rm B}T}}
 =1.902\times10^5\ {\rm nm^{-2}\,s^{-1}} .
\end{equation}
Each site owns an area $1/N$ and is therefore struck $J/N$ times per second. A fraction $s$ of these impacts fills an empty fast site:
\begin{equation}
 k=\frac{sJ}{N}
 =\frac{10^{-3}\times1.902\times10^5}{4}\ {\rm s^{-1}}
 =47.56\ {\rm s^{-1}} .
\end{equation}
The target times are
\begin{align}
 t_{\rm uniform}&=\frac{4.605}{47.56\ {\rm s^{-1}}}=0.0968\ {\rm s},\\
 t_{\rm mixed}&=\frac{230.26}{47.56\ {\rm s^{-1}}}=4.84\ {\rm s}.
\end{align}
Multiplication by 0.1 Torr gives exposures of 0.00968 and 0.484 Torr\,s.

If the shorter pulse is used on the mixed surface, the empty fraction is
\[
 0.9\times0.01+0.1e^{-4.605/100}=0.1045,
\]
so coverage reaches 89.55 percent. About nine tenths of the missing coverage is on slow sites. A longer pulse first fills the remaining fast sites, which can add at most 0.9 percentage points; beyond that, progress is set by the time constant of the slow sites, about 2.1 s. Doubling the pulse adds 0.89 points on fast sites and 0.43 on slow ones.

\subsection{Supply of the vapour}

A valve does not open instantly. Let the pressure rise as $P(1-e^{-t/\tau})$ with an assumed $\tau=0.02$ s. Integration gives the exposure $P[t-\tau(1-e^{-t/\tau})]$. After several rise times the lost exposure is about $P\tau$, which delays either target by about 0.02 s. The times become 0.1168 and 4.862 s, and their ratio falls to 41.6. The exposure ratio remains 50.

Adsorption also consumes vapour. Consider a closed gap 1 cm high, with one adsorbing wall, uniform gas and no fresh supply. A full layer uses 19.6 percent of the molecules, so the pressure is $P(1-0.196\,\theta)$. The two times rise to 0.115 and 5.96 s, and the ratio to 51.9. The ratio rises because the mixed surface spends most of its time near full coverage, when the pressure is already reduced; the uniform surface spends a larger share of its time at lower coverage, where the pressure is higher.

A pure vapour flows towards the wall as a whole when the pressure there falls, which keeps it nearly uniform. If another gas is present, such as a reaction product, the vapour must diffuse through it, and uniformity requires this diffusion to be fast. Adsorption on a bare fast surface removes gas at an effective speed $s\bar v/4$, where $\bar v$ is the mean molecular speed. Diffusion can supply it at a speed of order $D/L$, for diffusivity $D$ and gap height $L$. The ratio of the first speed to the second estimates the relative drop in vapour pressure across a gap fed from the far side; in a closed gap the drop is about half of it. With the elementary estimate $D=\lambda\bar v/3$ for the vapour at 0.1 Torr ($\lambda$ is the mean free path) and an assumed molecular diameter of 0.6 nm, it is about 2 percent; the Chapman--Enskog hard-sphere diffusivity gives 1.4 percent. A carrier gas lowers $D$: in 1 Torr of nitrogen (assumed diameter 0.37 nm) the estimate is about 7 percent, and the closed-gap time ratio moves from 51.9 to 51.7.

\subsection{Behaviour of the sites}

Let desorption and hopping each have an assumed attempt frequency of $10^{13}$ s$^{-1}$. With a desorption barrier of 1.60 eV, the loss rate is $9.0\times10^{-5}$ s$^{-1}$, far below the slow adsorption rate of 0.476 s$^{-1}$. The slowdown changes to 50.03. This depends strongly on the assumed barrier: 1.40 eV gives 54.6, 1.36 eV gives 68.8, and below about 1.34 eV the steady vacancies exceed 1 percent, so the target is never reached. These values take the same desorption rate on both classes, which means that slow sites bind more weakly, with an equilibrium constant $r$ times smaller. If slow sites bind equally strongly and also desorb $r$ times more slowly, 1.40 and 1.36 eV give only 50.3 and 50.7, and the threshold moves to about 1.25 eV.

Hopping can fill a slow site from an occupied fast neighbour, whose place is then quickly taken by a new molecule. When the fast sites are nearly full, slow vacancies disappear at the rate $k/r+h$, where $h$ is the hopping rate into an empty slow site. The slowdown becomes
\[
 \frac{50}{1+rh/k}.
\]
For a hopping barrier of 1.50 eV, $h=1.04\times10^{-3}$ s$^{-1}$ and the result is 49.9. A barrier of 1.25 eV makes $h$ equal to $k/r$ and would halve the slowdown. Here $h$ is the total rate from all neighbours, and the slow sites are taken to be scattered among fast ones. If the attempt frequency applies to each of four fast neighbours, the slowdown at 1.25 eV falls to about 10; if the slow sites form a wide patch, only those near its edge gain much from hopping, and the slowdown stays closer to 50. These values neglect hops back from a slow site into the vacancy just left. If slow sites bind more weakly, as equal desorption rates imply, the back-hop is $r$ times faster and competes with refilling: at 1.25 eV, for a slow site with four fast neighbours, the slowdown is then about 28 instead of 25, or about 17 if the attempt frequency applies to each neighbour. The neglect of hopping therefore depends strongly on the barrier.

The slow sites need not all be alike. Give their adsorption barriers a Gaussian spread with a standard deviation of 0.02 eV about the original value. The slowdown rises to 58.1. To see the direction, let $y$ be the barrier change divided by $k_{\rm B}T$. At the original target time the chance that a slow site is empty is $q(y)=\exp(-a e^{-y})$, with $a=\ln10$. Its curvature at $y=0$ is $a(a-1)e^{-a}$, which is positive because $a>1$. A small symmetric spread therefore raises the average number of vacancies, and more time is needed. The sign depends on the target: at 95 percent $a=\ln2<1$, and the spread lowers the slowdown from 23.1 to 22.4. If the same spread is given to all sites, including those of the reference surface, where $a=\ln100$, the reference time grows more and the ratio at 99 percent falls to about 40.

Finally, suppose that the factor 100 comes from a barrier difference $\Delta E$ between two classes with equal prefactors. Then $r=e^{\Delta E/k_{\rm B}T}$, and at 473 K
\[
 \Delta E=k_{\rm B}T\ln100=0.188\ {\rm eV}.
\]
With $\Delta E$ and $f$ held fixed, heating to 573 K lowers $r$ to $100^{473/573}=44.8$. The slowdown, relative to a uniform fast surface at the same temperature, becomes 22.4 if desorption and hopping are still neglected. With the barriers assumed above they are no longer negligible at 573 K: the rates are 0.085 and 0.64 s$^{-1}$, against a slow adsorption rate of 0.97 s$^{-1}$ if $s$ is held fixed. Desorption alone, at the same rate from both classes, then raises the slowdown to about 53. This value lies at the edge of reachability: the steady vacancies are 0.98 percent, the slowdown is 34 at 568 K, and at 574 K the target can no longer be met. It falls to about 25 if $s$ itself is thermally activated, and to about 23 if slow sites desorb $r$ times more slowly. Hopping lowers the slowdown: for a slow site with four fast neighbours, desorption and one-way hopping together give about 18; with back-hops obeying detailed balance the result is about 34 for equal desorption rates and about 14 for slower desorption from slow sites.

\subsection{Relation to a real process}

The pressure, temperature and pulse times lie in a range used for atomic layer deposition. The slow fraction of one tenth and the rate ratio of 100 are set by the problem; they are not measured properties of alumina. Real pulses have a finite rise time, which here lowers the time ratio from 50 to 41.6, and real surfaces may have a spread of barriers, which here raises it to 58.1 if only the slow sites are spread and lowers it to about 40 if all sites are. A hopping barrier as low as 1.25 eV would roughly halve the ratio or more if the slow sites are scattered among fast ones. Heating by 100 K would do the same if desorption and hopping stay negligible; with the barriers assumed above they do not, and the outcome then depends on how strongly the slow sites bind. Adsorbed molecules can also hinder adsorption on neighbouring sites. That breaks the assumption of independent filling, and its effect has not been estimated here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Slow fraction: 0.10; rate ratio: 100; target: 0.99
k*time, uniform surface: 4.6052
k*time, mixed surface: 230.2585
Slowdown, formula: 50.0000
Slowdown, rate equations: 50.0000
Slowdown, random impingement: 50.85
Shift of k*time by fast sites: 9.0e-97
Slowdown from mean rate (wrong): 1.110
Target 90.0 %: slowdown 2.251, estimate 0.000
Target 95.0 %: slowdown 23.138, estimate 23.138
Target 99.0 %: slowdown 50.000, estimate 50.000
Target 99.9 %: slowdown 66.667, estimate 66.667
Slowdown with 0.5 % slow sites: 1.139
Pressure: 0.10 Torr; temperature: 473 K
Molar mass: 72.087 g/mol
Site density: 4.0 nm^-2
Sticking, fast: 1.0e-03; slow: 1.0e-05
Impingement flux: 1.9023e+05 nm^-2 s^-1
Rate constant, fast: 47.558 s^-1; slow: 0.4756 s^-1
Time to 99 %, uniform: 0.0968 s
Time to 99 %, mixed: 4.842 s
Exposure, uniform: 0.00968 Torr s
Exposure, mixed: 0.4842 Torr s
Mixed coverage after short pulse: 89.55 %
Valve rise time: 0.020 s
Valve case times: 0.1168 s and 4.862 s
Valve case time ratio: 41.63
Valve case exposure ratio: 50.0000
Gas gap: 1.0 cm; full-layer gas use: 19.6 %
Closed gap times: 0.1148 s and 5.960 s
Closed gap time ratio: 51.92
Assumed molecular diameter: 0.6 nm
Diffusion pressure drop, rough: 2.4 %
Assumed attempt frequency: 1.0e+13 s^-1
Desorption barrier: 1.60 eV; rate: 8.96e-05 s^-1
Slowdown with desorption: 50.029
Hopping barrier: 1.50 eV; rate: 1.04e-03 s^-1
Slowdown with hopping: 49.892
Hop barrier that halves slowdown: 1.250 eV
Slow-site barrier spread (std. dev.): 0.020 eV
Slowdown with barrier spread: 58.07
Barrier difference for ratio 100: 0.1877 eV
Rate ratio at 573 K: 44.77
Slowdown at 573 K: 22.38
\end{verbatim}
